# Low-temperature specific heat of flexural and in-plane modes in two-dimensional crystals: test program

```python
# Low-temperature heat capacity per area of a free two-dimensional crystal.
# Result under test:
#   flexural branch  omega = alpha q^2 : C = pi kB^2 T / (12 hbar alpha)
#   in-plane branches omega = v q      : C = 3 zeta(3) kB^3 T^2 S / (pi hbar^2)
# alpha = sqrt(kappa/rho), S = 1/vL^2 + 1/vT^2, kappa = bending rigidity,
# rho = mass per area, vL and vT = longitudinal and transverse sound speeds.
# SI units are used inside the program; printed units are given in the labels.
import numpy as np
from scipy.constants import hbar, k as kB, e as charge, m_e, atomic_mass
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta, gamma, expit

pi = np.pi

# Rough typical parameters of a suspended WSe2 monolayer
a = 0.33e-9
cell_mass = (184 + 2 * 79) * atomic_mass
kappa = 12 * charge
young = 120.0
poisson = 0.2
cell_area = np.sqrt(3) / 2 * a**2
rho = cell_mass / cell_area
alpha = np.sqrt(kappa / rho)
mu = young / (2 * (1 + poisson))
lam = young / (1 - poisson**2) - 2 * mu
vL = np.sqrt((lam + 2 * mu) / rho)
vT = np.sqrt(mu / rho)
S = 1 / vL**2 + 1 / vT**2


def kernel(x):
    """Heat capacity of one oscillator in units of kB, x = hbar omega/(kB T)."""
    half = np.clip(x, 2e-9, 600.0) / 2
    return (half / np.sinh(half))**2


def flexural_law(T):
    return pi * kB**2 * T / (12 * hbar * alpha)


def inplane_law(T):
    return 3 * zeta(3) * kB**3 * T**2 * S / (pi * hbar**2)


def thermal_q(T):
    return np.sqrt(kB * T / (hbar * alpha))


def continuum_heat(omega, q_scale, T):
    """Direct integral over wavevectors for one branch omega(q)."""
    value = quad(lambda s: s * kernel(hbar * omega(s * q_scale) / (kB * T)),
                 0, 60, limit=400, epsabs=1e-12, epsrel=1e-10)[0]
    return kB * q_scale**2 * value / (2 * pi)


def flexural_integral(T, tension=0.0):
    return continuum_heat(
        lambda q: np.sqrt(alpha**2 * q**4 + tension / rho * q**2),
        thermal_q(T), T)


def inplane_integral(T):
    return sum(continuum_heat(lambda q, v=v: v * q, kB * T / (hbar * v), T)
               for v in (vL, vT))


# Elastic constants: solve uniaxial unit stress and recover Young and Poisson
strain = np.linalg.solve([[lam + 2 * mu, lam], [lam, lam + 2 * mu]], [1, 0])
assert abs(1 / strain[0] / young - 1) < 1e-10
assert abs(-strain[1] / strain[0] - poisson) < 1e-10

# Bose integrals by quadrature
J2 = quad(lambda x: kernel(x), 0, 80, limit=200)[0]
J3 = quad(lambda x: x * kernel(x), 0, 80, limit=200)[0]
assert abs(J2 - pi**2 / 3) < 1e-8
assert abs(J3 - 6 * zeta(3)) < 1e-8

# Continuum integrals over wavevector against the closed laws
for T in (1.0, 10.0):
    assert abs(flexural_integral(T) / flexural_law(T) - 1) < 1e-7
    assert abs(inplane_integral(T) / inplane_law(T) - 1) < 1e-7

# Dispersion from diagonalizing the bending energy of a periodic strip
tension = 0.1
n_strip, dx = 200, 1e-9
eye = np.eye(n_strip)
second = np.roll(eye, 1, axis=0) + np.roll(eye, -1, axis=0) - 2 * eye
q_strip = 2 * pi / (n_strip * dx)
for tau in (0.0, tension):
    stiffness = kappa * second @ second / dx**4 - tau * second / dx**2
    omega2 = np.linalg.eigvalsh(stiffness / rho)[1]
    expected = (kappa * q_strip**4 + tau * q_strip**2) / rho
    assert abs(omega2 / expected - 1) < 1e-3

# Density of states: count the modes of a periodic box in frequency windows
side = 1e-6
index = np.arange(-700, 701)
q2_box = (2 * pi / side)**2 * (index[:, None]**2 + index[None, :]**2)
omega_box = alpha * q2_box
window = alpha * (2 * pi / side)**2 * 160000
for j in (0, 1):
    count = np.sum((omega_box >= j * window) & (omega_box < (j + 1) * window))
    assert abs(count / (side**2 * window / (4 * pi * alpha)) - 1) < 5e-3
omega_box = vT * np.sqrt(q2_box)
window = vT * (2 * pi / side) * 250
for j in (0, 1):
    count = np.sum((omega_box >= j * window) & (omega_box < (j + 1) * window))
    expected = quad(lambda w: side**2 * w / (2 * pi * vT**2),
                    j * window, (j + 1) * window)[0]
    assert abs(count / expected - 1) < 5e-3

# Triangular lattice: discrete bending energy and central springs.
# Central springs give equal Lame constants; the spring strength is chosen
# so that the lattice has the same S as the example.
mu_lattice = 4 * rho / (3 * S)
spring = 4 * mu_lattice / np.sqrt(3)


def lattice_modes(n):
    theta = 2 * pi * np.arange(n) / n
    t1, t2 = np.meshgrid(theta, theta, indexing="ij")
    b1, b2, b3 = [2 * np.sin(t / 2)**2 for t in (t1, t2, t2 - t1)]
    flex = alpha * 4 / (3 * a**2) * (b1 + b2 + b3)
    dxx = b1 + (b2 + b3) / 4
    dyy = 3 * (b2 + b3) / 4
    dxy = np.sqrt(3) * (b2 - b3) / 4
    mean, split = (dxx + dyy) / 2, np.hypot((dxx - dyy) / 2, dxy)
    factor = 2 * spring / cell_mass
    low = np.sqrt(factor * np.maximum(mean - split, 0))
    high = np.sqrt(factor * (mean + split))
    return flex, low, high


def lattice_heat(branches, T):
    total = sum(np.sum(kernel(hbar * w / (kB * T))) for w in branches)
    return kB * total / (branches[0].size * cell_area)


flex, low, high = lattice_modes(700)
q_small = np.sqrt(flex[1, 0] / alpha)
assert abs(low[1, 0] / q_small / np.sqrt(mu_lattice / rho) - 1) < 1e-3
assert abs(high[1, 0] / q_small / np.sqrt(3 * mu_lattice / rho) - 1) < 1e-3

lat_f = {T: lattice_heat([flex], T) for T in (1.0, 2.0, 10.0)}
lat_i = {T: lattice_heat([low, high], T) for T in (1.0, 2.0, 10.0)}
dev_f = {T: lat_f[T] / flexural_law(T) - 1 for T in lat_f}
dev_i = {T: lat_i[T] / inplane_law(T) - 1 for T in lat_i}
slope_f = np.log2(lat_f[2.0] / lat_f[1.0])
slope_i = np.log2(lat_i[2.0] / lat_i[1.0])
# Lattice corrections vanish on cooling; at 1 K they are below these bounds
assert abs(dev_f[1.0]) < 0.01 and abs(dev_i[1.0]) < 1e-3
assert abs(dev_f[2.0] / dev_f[1.0] - 2) < 0.1
assert abs(slope_f - 1) < 0.02 and abs(slope_i - 2) < 0.005


# Mode heat capacity from a numerical derivative of the Bose energy
def lattice_energy(T):
    x = np.clip(hbar * flex / (kB * T), 1e-9, 600)
    return kB * T * np.sum(x / np.expm1(x)) / (flex.size * cell_area)


slope_energy = (lattice_energy(5.01) - lattice_energy(4.99)) / 0.02
assert abs(slope_energy / lattice_heat([flex], 5.0) - 1) < 1e-4

# Temperature at which the two laws are equal
T_cross = pi**2 * hbar / (36 * zeta(3) * kB * alpha * S)
T_root = brentq(lambda T: flexural_integral(T) - inplane_integral(T), 1, 100)
assert abs(T_root / T_cross - 1) < 1e-6
coarse = lattice_modes(240)
T_cross_lattice = brentq(lambda T: lattice_heat(coarse[:1], T)
                         - lattice_heat(coarse[1:], T), 5, 100)

# Tension: small loss when warm, quadratic law when cold
c2 = tension / rho
T_tau = hbar * c2 / (kB * alpha)
T_warm, T_cold = 100 * T_tau, T_tau / 100
loss_warm = 1 - flexural_integral(T_warm, tension) / flexural_law(T_warm)
assert abs(loss_warm / (3 * T_tau / (2 * pi**2 * T_warm)) - 1) < 0.01
cold_law = 3 * zeta(3) * kB**3 * T_cold**2 / (pi * hbar**2 * c2)
assert abs(flexural_integral(T_cold, tension) / cold_law - 1) < 0.01
loss = {T: 1 - flexural_integral(T, tension) / flexural_law(T)
        for T in (1.0, 10.0)}

# Finite size: explicit modes of a simply supported square plate at 1 K
m = np.arange(1, 1101)
omega_plate = alpha * (pi / side)**2 * (m[:, None]**2 + m[None, :]**2)
plate_sum = np.sum(kernel(hbar * omega_plate / kB))
edge_I = gamma(2.5) * zeta(1.5) / 2
Lq = side * thermal_q(1.0)
assert abs(plate_sum / (pi * Lq**2 / 12 - Lq * edge_I / pi + 0.25) - 1) < 1e-7
edge_loss = 1 - kB * plate_sum / side**2 / flexural_law(1.0)
T_lowest = hbar * omega_plate[0, 0] / kB

# Optical modes: all six placed at a rough lowest optical energy
E_optical = 0.020 * charge
total10 = flexural_law(10.0) + inplane_law(10.0)
optical = 6 * kB * kernel(E_optical / (kB * 10)) / cell_area / total10

# Degenerate holes, two spin-valley states, constant density of states
hole_mass, hole_density = 0.4 * m_e, 1e17
hole_dos = hole_mass / (pi * hbar**2)
T_fermi = hole_density / hole_dos / kB


def fermi_energy_content(t):
    """Energy at fixed density in Fermi units, t = T/T_fermi."""
    chem = 1 + t * np.log1p(-np.exp(-1 / t))
    return quad(lambda E: E * expit((chem - E) / t), 0, 3,
                points=[chem - 5 * t, chem, chem + 5 * t],
                limit=300, epsabs=1e-12)[0]


slope_fermi = (fermi_energy_content(0.021) - fermi_energy_content(0.019)) / 0.002
assert abs(slope_fermi / (pi**2 * 0.02 / 3) - 1) < 1e-4
hole_ratio = pi**2 / 3 * kB**2 * hole_dos * 10 / flexural_law(10.0)

# Anharmonic estimate: Y <h^2>/kappa for waves from thermal q to zone edge
qD2 = 4 * pi / cell_area
x_top = hbar * alpha * qD2 / kB
wave_integral = quad(lambda u: 0.5 + 1 / np.expm1(np.exp(u)),
                     0, np.log(x_top))[0]
mean_h2 = hbar / (4 * pi * rho * alpha) * wave_integral
anharmonic = young * mean_h2 / kappa
x_strong = young * hbar * alpha / (4 * pi * kappa**2)
strong_fraction = quad(kernel, 0, x_strong)[0] / J2

print("WSe2 monolayer, rough typical parameters")
print(f"lattice constant a = {a*1e9:.2f} nm")
print(f"bending rigidity kappa = {kappa/charge:.1f} eV")
print(f"2D Young modulus Y = {young:.0f} N/m")
print(f"Poisson ratio = {poisson:.2f}")
print(f"cell mass = {cell_mass/atomic_mass:.0f} u")
print(f"cell area = {cell_area*1e18:.5f} nm^2")
print(f"areal density rho = {rho*1e6:.3f} mg/m^2")
print(f"alpha = {alpha*1e6:.4f} mm^2/s")
print(f"lambda+2mu = {lam+2*mu:.1f} N/m")
print(f"mu = {mu:.1f} N/m")
print(f"vL = {vL/1e3:.3f} km/s")
print(f"vT = {vT/1e3:.3f} km/s")
print(f"S = {S*1e6:.4f} s^2/km^2")
print(f"integral J2 = {J2:.6f}")
print(f"integral J3 = {J3:.6f}")
print(f"flexural C/T = {flexural_law(1)*1e6:.4f} uJ/(m^2 K^2)")
print(f"in-plane C/T^2 = {inplane_law(1)*1e6:.5f} uJ/(m^2 K^3)")
print("T (K), flexural, in-plane, total in uJ/(m^2 K):")
for T in (1.0, 2.0, 5.0, 10.0):
    cf, ci = flexural_law(T) * 1e6, inplane_law(T) * 1e6
    print(f"  {T:4.0f}  {cf:.4f}  {ci:.4f}  {cf+ci:.4f}")
print(f"total at 10 K per mass = {total10/rho:.3f} J/(kg K)")
print(f"crossing of the laws = {T_cross:.2f} K")
print(f"crossing of lattice sums = {T_cross_lattice:.2f} K")
print(f"thermal flexural q at 10 K = {thermal_q(10)*1e-9:.3f} nm^-1")
print(f"lattice exponent 1-2 K, flexural = {slope_f:.4f}")
print(f"lattice exponent 1-2 K, in-plane = {slope_i:.4f}")
for T in (1.0, 10.0):
    print(f"lattice excess at {T:.0f} K, flexural = {100*dev_f[T]:.3f} %")
    print(f"lattice excess at {T:.0f} K, in-plane = {100*dev_i[T]:.3f} %")
print(f"assumed tension = {tension:.2f} N/m")
print(f"tension temperature T_tau = {T_tau:.4f} K")
for T in (1.0, 10.0):
    print(f"flexural loss by tension at {T:.0f} K = {100*loss[T]:.3f} %")
print(f"plate side = {side*1e6:.1f} um")
print(f"lowest plate mode hbar omega/kB = {T_lowest*1e3:.4f} mK")
print(f"edge loss of flexural heat at 1 K = {100*edge_loss:.3f} %")
print(f"assumed optical energy = {E_optical/charge*1e3:.0f} meV")
print(f"optical/acoustic heat at 10 K = {optical:.2e}")
print(f"hole density = {hole_density*1e-4:.1e} cm^-2")
print(f"hole mass = {hole_mass/m_e:.2f} m_e")
print(f"hole Fermi temperature = {T_fermi:.0f} K")
print(f"hole/flexural heat = {100*hole_ratio:.3f} %")
print(f"anharmonic ratio Y<h^2>/kappa at 1 K = {anharmonic:.2e}")
print(f"heat fraction of strongly coupled waves = {strong_fraction:.2e}")
print("checks complete")
```

Output:

```
WSe2 monolayer, rough typical parameters
lattice constant a = 0.33 nm
bending rigidity kappa = 12.0 eV
2D Young modulus Y = 120 N/m
Poisson ratio = 0.20
cell mass = 342 u
cell area = 0.09431 nm^2
areal density rho = 6.022 mg/m^2
alpha = 0.5651 mm^2/s
lambda+2mu = 125.0 N/m
mu = 50.0 N/m
vL = 4.556 km/s
vT = 2.882 km/s
S = 0.1686 s^2/km^2
integral J2 = 3.289868
integral J3 = 7.212341
flexural C/T = 0.8375 uJ/(m^2 K^2)
in-plane C/T^2 = 0.04580 uJ/(m^2 K^3)
T (K), flexural, in-plane, total in uJ/(m^2 K):
     1  0.8375  0.0458  0.8833
     2  1.6749  0.1832  1.8582
     5  4.1874  1.1450  5.3324
    10  8.3747  4.5800  12.9548
total at 10 K per mass = 2.151 J/(kg K)
crossing of the laws = 18.29 K
crossing of lattice sums = 18.83 K
thermal flexural q at 10 K = 1.522 nm^-1
lattice exponent 1-2 K, flexural = 1.0103
lattice exponent 1-2 K, in-plane = 2.0013
lattice excess at 1 K, flexural = 0.701 %
lattice excess at 1 K, in-plane = 0.030 %
lattice excess at 10 K, flexural = 8.061 %
lattice excess at 10 K, in-plane = 3.428 %
assumed tension = 0.10 N/m
tension temperature T_tau = 0.2245 K
flexural loss by tension at 1 K = 3.318 %
flexural loss by tension at 10 K = 0.340 %
plate side = 1.0 um
lowest plate mode hbar omega/kB = 0.0852 mK
edge loss of flexural heat at 1 K = 0.438 %
assumed optical energy = 20 meV
optical/acoustic heat at 10 K = 3.04e-06
hole density = 1.0e+13 cm^-2
hole mass = 0.40 m_e
hole Fermi temperature = 694 K
hole/flexural heat = 0.781 %
anharmonic ratio Y<h^2>/kappa at 1 K = 5.33e-04
heat fraction of strongly coupled waves = 4.68e-05
checks complete
```
